\textbf{Question.} Two driven mesoscopic capacitors inject electrons into the outer edge channels of a two-dimensional electron gas at filling factor 2. The channels meet at a quantum point contact that transmits the outer channel with probability $D=0.4$ and fully reflects the inner one. In each cycle, at repetition rate $f=1$ GHz, each source emits one electron and later one hole. The emission probability decays as $e^{-u/\tau}$ with $\tau=60$ ps, and source 2 fires $t=25$ ps after source 1. The temperature is zero.

How large is the partition noise compared with the sum of the noises of the two sources run separately, and what is it in A$^2$/Hz? At which delay is the dip half filled? What would the ratio be for levitons of width $w=30$ ps at the same delay?

\textbf{Answer.} The ratio is one minus the squared overlap of the two wavepackets. Here is the derivation, then the numbers.

\textbf{Premises.} The electrons do not interact, the outer channels have the same spin, and $D$ does not depend on energy. Electron packets lie above the Fermi level, hole packets below it, and packets from different cycles are orthogonal. The electron level sits at an assumed $\varepsilon_0=0.1$ meV above the Fermi level, and the hole packets are its mirror image, with the same $\tau$ and delay.

\textbf{1. Noise from first-order coherence.} Let $G$ be the one-particle coherence matrix of the incoming state, and let $\Pi$ project onto one output of the contact. The state is a Slater determinant, so Wick's theorem gives the variance of the number $N$ of particles in that output:
\begin{equation}
\mathrm{Var}\,N=\mathrm{Tr}\left[\Pi G\,\Pi(1-G)\right].
\label{var}
\end{equation}
In the space of the two outer inputs, $\Pi$ has diagonal elements $D$ and $1-D$ and an off-diagonal element of squared modulus $D(1-D)$. The two Fermi seas are identical, so they commute with $\Pi$ and give no noise. The inner channel, fully reflected, gives none either.

Now add one electron packet per input, $\psi_1$ and $\psi_2$. Both are orthogonal to the sea, which leaves
\begin{equation}
\mathrm{Var}\,N_e=D+(1-D)-D^2-(1-D)^2-2D(1-D)|s|^2
=2D(1-D)\left(1-|s|^2\right),
\end{equation}
with $s=\langle\psi_1|\psi_2\rangle$. One source alone gives $D-D^2=D(1-D)$, and so does the other. Equation (\ref{var}) is unchanged under $G\to1-G$, so the holes add an equal amount. Electron--hole cross terms vanish because the packets occupy different energies. Hence
\begin{equation}
r=\frac{S_{12}}{S_1+S_2}=1-|s|^2 .
\label{ratio}
\end{equation}

\textbf{2. Overlap.} For $u>0$ the capacitor packet is $\psi_1(u)=\tau^{-1/2}e^{-i\varepsilon_0u/\hbar}e^{-u/2\tau}$, and it is zero before. With $\psi_2(u)=\psi_1(u-t)$ and $t>0$,
\begin{equation}
|s|=\frac1\tau\int_t^\infty e^{-u/2\tau}e^{-(u-t)/2\tau}\,du=e^{-t/2\tau}.
\end{equation}
Exchanging the sources covers $t<0$, so
\begin{equation}
r=1-e^{-|t|/\tau}.
\end{equation}

\textbf{3. Numbers.} The ratio is
\begin{equation}
r=1-\exp\left(-\frac{25\ \mathrm{ps}}{60\ \mathrm{ps}}\right)=0.341.
\end{equation}
I use the one-sided noise convention $S=2e^2f\,\mathrm{Var}\,N$, with the variance taken per cycle. Electrons and holes together give
\begin{equation}
S_{12}=8e^2f\,D(1-D)\,r=1.68 \times 10^{-29}\ \mathrm{A^2/Hz},
\end{equation}
against $S_1+S_2=4.93 \times 10^{-29}\ \mathrm{A^2/Hz}$ for the separate runs. Setting $r=1/2$ gives the half-filling delay
\begin{equation}
|t|_{1/2}=\tau\ln2=41.6\ \mathrm{ps}.
\end{equation}

\textbf{4. The Fermi level.} The one-sided exponential form gives the packet a Lorentzian energy distribution of half-width $\hbar/2\tau=5.49$ $\mu$eV. Its weight below the Fermi level is
\begin{equation}
p=\frac12-\frac1\pi\arctan\frac{2\varepsilon_0\tau}{\hbar}=0.0174.
\end{equation}
To satisfy the premise, remove this part and renormalise. The removed part contributes at most $p$ to the overlap, so $s$ changes by at most $\eta=p(1+|s|)/(1-p)$. The ratio then changes by at most $\eta(2|s|+\eta)=0.053$.

\textbf{5. Levitons.} Take $\chi(u)=\sqrt{w/\pi}/(u-iw)$, which contains energies above the Fermi level only. Closing the contour in the upper half-plane,
\begin{equation}
s=\frac w\pi\int_{-\infty}^{\infty}\frac{du}{(u+iw)(u-t-iw)}=\frac{2iw}{t+2iw},
\qquad
r=\frac{t^2}{t^2+4w^2}.
\end{equation}
At the same delay $r=0.148$, lower than for the capacitor packets. Near $t=0$ the leviton dip is parabolic, $r\simeq t^2/4w^2$, while the exponential packets give a cusp, $r\simeq|t|/\tau$.